# Choosing the minimal set in natural population analysis of metal compounds: a program that tests the result

```python
"""Natural population analysis (NPA) of a one-particle density.

Result under test: m-averaged atomic diagonalisation, occupancy-weighted
symmetric orthogonalisation of a minimal set and Schmidt projection of the
remaining (Rydberg) set give orthonormal orbitals with populations in [0, 2],
the right electron number and orientation-independent atomic charges. The
charges depend on the minimal set chosen for a metal.

Symbols: S overlap matrix, D density matrix, P = S D S matrix of the density
operator, T orbital coefficients (columns), w occupancies used as weights.
families[(atom, l)][k, m] is the column of radial function k, component m.
minimal[(atom, l)] is the number of radial functions in the minimal set.
Populations are in electrons, charges in units of the elementary charge e.
"""
import numpy as np
from scipy.linalg import eigh, expm, inv, sqrtm, svd
from pyscf import gto, scf, lib

lib.num_threads(1)


def weighted_orthogonaliser(overlap, weights):
    """Stable polar form of W (W S W)^(-1/2)."""
    e, V = eigh(overlap)
    root = (V * np.sqrt(e)) @ V.T
    inverse_root = (V / np.sqrt(e)) @ V.T
    U, _, Vt = svd(root * weights)
    return inverse_root @ U @ Vt


def make_natural(T, S, P, families, averaged=True):
    """Diagonalise the density in each (atom, l) block, averaged over m."""
    PT, ST = T.T @ P @ T, T.T @ S @ T
    new, occupancy = T.copy(), np.zeros(T.shape[1])
    for cols in families.values():
        if cols.shape[0] == 0:
            continue
        count = cols.shape[1]
        groups = [cols] if averaged else [cols[:, [m]] for m in range(count)]
        for g in groups:
            parts = [np.ix_(g[:, m], g[:, m]) for m in range(g.shape[1])]
            p = np.mean([PT[i] for i in parts], axis=0)
            s = np.mean([ST[i] for i in parts], axis=0)
            w, N = eigh(p, s)
            w, N = w[::-1], N[:, ::-1]
            for m in range(g.shape[1]):
                new[:, g[:, m]] = T[:, g[:, m]] @ N
                occupancy[g[:, m]] = w
    return new, occupancy


def natural_analysis(S, D, families, minimal, floor=1e-8, weights=None,
                     averaged=True):
    P = S @ D @ S
    for key, number in minimal.items():
        assert families[key].shape[0] >= number
    T, pre = make_natural(np.eye(len(S)), S, P, families, averaged)
    pre_T = T.copy()
    low = np.concatenate([c[:minimal.get(k, 0)].ravel()
                          for k, c in families.items()])
    rydberg = {k: c[minimal.get(k, 0):] for k, c in families.items()}
    high = np.concatenate([c.ravel() for c in rydberg.values()])
    w = pre if weights is None else weights
    M = T[:, low]
    M = M @ weighted_orthogonaliser(M.T @ S @ M, np.maximum(w[low], floor))
    T[:, low] = M
    if high.size:
        R = T[:, high]
        T[:, high] = R - M @ (M.T @ S @ R)
        T, w_high = make_natural(T, S, P, rydberg, averaged)
        R = T[:, high]
        T[:, high] = R @ weighted_orthogonaliser(
            R.T @ S @ R, np.maximum(w_high[high], floor))
    before = np.diag(T.T @ P @ T).copy()
    T, _ = make_natural(T, S, P, families, averaged)
    return {"T": T, "occ": np.diag(T.T @ P @ T).copy(), "pre": pre,
            "pre_T": pre_T, "low": low, "before": before,
            "minimal_total": before[low].sum()}


def atom_population(occ, families, atom):
    return sum(occ[c].sum() for k, c in families.items() if k[0] == atom)


# ---- the orthogonaliser against its definition as a constrained minimum
rng = np.random.default_rng(7)
X = np.eye(5) + 0.25 * rng.normal(size=(5, 5))
X /= np.linalg.norm(X, axis=0)
w5 = np.array([2.0, 1.7, 0.9, 0.3, 0.05])
S5, W5 = X.T @ X, np.diag(w5)
O5 = weighted_orthogonaliser(S5, w5)
assert np.allclose(O5, W5 @ inv(np.real(sqrtm(W5 @ S5 @ W5))), atol=1e-7)


def displacement(Y):
    return np.sum(w5 * np.sum((Y - X) ** 2, axis=0))


Y5 = X @ O5
assert np.allclose(Y5.T @ Y5, np.eye(5), atol=1e-10)
for _ in range(200):
    K = rng.normal(size=(5, 5))
    K = K - K.T
    K /= np.linalg.norm(K)
    assert displacement(Y5 @ expm(rng.uniform(0.05, 2) * K)) > displacement(Y5)
    slope = (displacement(Y5 @ expm(1e-4 * K))
             - displacement(Y5 @ expm(-1e-4 * K))) / 2e-4
    assert abs(slope) < 1e-6

# ---- two-orbital model: ligand a, metal b, doubly occupied a + lam*b
pair = {(0, 0): np.array([[0]]), (1, 0): np.array([[1]])}


def pair_numeric(s, lam, metal_in_minimal, weights=None):
    S = np.array([[1.0, s], [s, 1.0]])
    c = np.array([1.0, lam])
    D = 2 * np.outer(c, c) / (c @ S @ c)
    return natural_analysis(S, D, pair, {(0, 0): 1,
                            (1, 0): int(metal_in_minimal)}, weights=weights)


def pair_formula(s, lam):
    alpha = np.arcsin(s)
    phi = np.arctan2(lam * np.cos(alpha), 1 + lam * s)
    wa, wb = 2 * np.cos(phi) ** 2, 2 * np.sin(phi + alpha) ** 2
    theta = np.arctan2(wb * s, wa + wb * np.cos(alpha))
    return phi, theta, wa, wb


for s in (0.1, 0.4, 0.7):
    for lam in (-0.2, 0.0, 0.2, 0.6):
        phi, theta, wa, wb = pair_formula(s, lam)
        n_ryd = pair_numeric(s, lam, False)["occ"][1]
        n_min = pair_numeric(s, lam, True)["occ"][1]
        assert abs(n_ryd - 2 * np.sin(phi) ** 2) < 1e-9
        assert abs(n_min - 2 * np.sin(phi + theta) ** 2) < 1e-7
        change = 2 * np.sin(theta) * np.sin(theta + 2 * phi)
        assert abs(n_min - n_ryd - change) < 1e-7
        n_zero = pair_numeric(s, lam, True, np.array([1.0, 1e-7]))["occ"][1]
        assert abs(n_zero - n_ryd) < 1e-5

s0, lam0 = 0.4, 0.2
phi, theta, wa, wb = pair_formula(s0, lam0)
print(f"model: overlap s = {s0:.2f}, mixing lambda = {lam0:.2f}")
print(f"model: phi = {phi:.5f} rad, theta = {theta:.5f} rad")
print(f"model: pre-occupancies w_a = {wa:.5f}, w_b = {wb:.5f} electrons")
print(f"model: n_b, b Rydberg = "
      f"{pair_numeric(s0, lam0, False)['occ'][1]:.5f} electrons")
print(f"model: n_b, b minimal = "
      f"{pair_numeric(s0, lam0, True)['occ'][1]:.5f} electrons")
print(f"model: n_b, equal weights = "
      f"{pair_numeric(s0, lam0, True, np.ones(2))['occ'][1]:.5f} electrons")

# ---- linear CaCl2 by restricted Hartree-Fock
bond = 2.50


def calculate(basis, direction):
    u = np.array(direction, float)
    u *= bond / np.linalg.norm(u)
    mol = gto.M(atom=[["Ca", (0, 0, 0)], ["Cl", tuple(u)], ["Cl", tuple(-u)]],
                basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-9, 1e-6, 100
    energy = mf.kernel()
    assert mf.converged
    families, loc = {}, mol.ao_loc_nr()
    for b in range(mol.nbas):
        l = mol.bas_angular(b)
        for c in range(mol.bas_nctr(b)):
            start = loc[b] + c * (2 * l + 1)
            families.setdefault((mol.bas_atom(b), l), []).append(
                np.arange(start, start + 2 * l + 1))
    families = {k: np.array(v) for k, v in families.items()}
    return mol, energy, mf.get_ovlp(), np.array(mf.make_rdm1()), families


def calcium_charge(mol, result, families):
    return mol.atom_charge(0) - atom_population(result["occ"], families, 0)


def minimal_set(p_shells, d_shells, chlorine_d=0):
    return {(0, 0): 4, (0, 1): p_shells, (0, 2): d_shells,
            (1, 0): 3, (1, 1): 2, (1, 2): chlorine_d,
            (2, 0): 3, (2, 1): 2, (2, 2): chlorine_d}


mol, energy, S, D, fam = calculate("def2-TZVP", (0, 0, 1))
P = S @ D @ S
choices = {"4s": minimal_set(2, 0), "4s4p": minimal_set(3, 0),
           "4s3d": minimal_set(2, 1), "4s4p3d": minimal_set(3, 1)}
print(f"CaCl2: Ca-Cl distance = {bond:.2f} angstrom, RHF/def2-TZVP")
print(f"CaCl2: basis functions = {len(S)}, electrons = {mol.nelectron}")
print(f"CaCl2: total energy = {energy:.6f} hartree")
results, charge = {}, {}
for name, chosen in choices.items():
    r = natural_analysis(S, D, fam, chosen)
    results[name], q = r, calcium_charge(mol, r, fam)
    charge[name] = q
    assert np.abs(r["T"].T @ S @ r["T"] - np.eye(len(S))).max() < 1e-8
    assert r["occ"].min() > -1e-8 and r["occ"].max() < 2 + 1e-8
    assert abs(r["occ"].sum() - mol.nelectron) < 1e-7
    q_before = mol.atom_charge(0) - atom_population(r["before"], fam, 0)
    assert abs(q - q_before) < 1e-8
    Z = r["pre_T"][:, r["low"]]
    span_total = np.trace(np.linalg.solve(Z.T @ S @ Z, Z.T @ P @ Z))
    assert abs(span_total - r["minimal_total"]) < 1e-7
    n4s = r["occ"][fam[(0, 0)][3]].sum()
    n4p = r["occ"][fam[(0, 1)][2]].sum()
    n3d = r["occ"][fam[(0, 2)][0]].sum()
    print(f"set {name}: Ca charge = {q:.4f} e")
    print(f"set {name}: Ca 4s, 4p, 3d = {n4s:.4f}, {n4p:.4f}, {n3d:.4f}"
          " electrons")
    print(f"set {name}: total outside minimal span = "
          f"{mol.nelectron - r['minimal_total']:.4f} electrons")
spread = max(charge.values()) - min(charge.values())
assert spread > 0.01
print(f"spread of Ca charge over the four sets = {spread:.4f} e")

pre = results["4s4p"]["pre"]
print(f"sum of all pre-orbital occupancies = {pre.sum():.4f} electrons")
print("m-averaged pre-occupancy per orbital, Ca 4s, 4p, 3d = "
      f"{pre[fam[(0, 0)][3, 0]]:.4f}, {pre[fam[(0, 1)][2, 0]]:.4f}, "
      f"{pre[fam[(0, 2)][0, 0]]:.4f} electrons")
print("m-averaged pre-occupancy per orbital, Cl 3s, 3p = "
      f"{pre[fam[(1, 0)][2, 0]]:.4f}, {pre[fam[(1, 1)][1, 0]]:.4f} electrons")

# ---- separate the two effects of promoting 4p
small = pre.copy()
small[fam[(0, 1)][2]] *= 1e-6
r_small = natural_analysis(S, D, fam, choices["4s4p"], weights=small)
q_small = calcium_charge(mol, r_small, fam)
assert abs(r_small["minimal_total"] - results["4s4p"]["minimal_total"]) < 1e-7
print(f"set 4s4p, 4p weight sent to zero: Ca charge = {q_small:.4f} e")
print(f"4p shift from priority over Rydberg set = "
      f"{q_small - charge['4s']:.4f} e")
print(f"4p shift from its weight = {charge['4s4p'] - q_small:.4f} e")
for name in ("4s", "4s4p"):
    r = natural_analysis(S, D, fam, choices[name], weights=np.ones(len(S)))
    assert abs(r["minimal_total"] - results[name]["minimal_total"]) < 1e-7
    print(f"set {name}, equal minimal weights: Ca charge = "
          f"{calcium_charge(mol, r, fam):.4f} e")
r = natural_analysis(S, D, fam, minimal_set(2, 0, 1))
print(f"set 4s with Cl 3d promoted: Ca charge = "
      f"{calcium_charge(mol, r, fam):.4f} e")

# ---- effect of the numerical weight floor in one minimal set; it is
# set-dependent and can be much larger in another
r = natural_analysis(S, D, fam, choices["4s4p"], floor=1e-5)
floor_effect = abs(calcium_charge(mol, r, fam) - charge["4s4p"])
assert floor_effect < 1e-3
print(f"charge change in one minimal set, weight floor 1e-8 to 1e-5 = {floor_effect:.1e} e")

# ---- orientation: a separate calculation on the tilted molecule
mol_t, _, S_t, D_t, fam_t = calculate("def2-TZVP", (1, 2, 2))
r_t = natural_analysis(S_t, D_t, fam_t, choices["4s4p"])
kept = abs(calcium_charge(mol_t, r_t, fam_t) - charge["4s4p"])
r_a = natural_analysis(S, D, fam, choices["4s4p"], averaged=False)
r_b = natural_analysis(S_t, D_t, fam_t, choices["4s4p"], averaged=False)
broken = abs(calcium_charge(mol, r_a, fam)
             - calcium_charge(mol_t, r_b, fam_t))
assert kept < 1e-5
assert broken > 1e-4
print(f"charge change on tilting, m-averaged = {kept:.1e} e")
print(f"charge change on tilting, not averaged = {broken:.1e} e")

# ---- comparison with Mulliken populations and a smaller basis
gross = np.diag(D @ S)
mulliken = mol.atom_charge(0) - atom_population(gross, fam, 0)
print(f"Mulliken, def2-TZVP: Ca charge = {mulliken:.4f} e")
print(f"Mulliken, def2-TZVP: smallest, largest orbital population = "
      f"{gross.min():.4f}, {gross.max():.4f} electrons")
mol_s, _, S_s, D_s, fam_s = calculate("def2-SVP", (0, 0, 1))
r_s = natural_analysis(S_s, D_s, fam_s, choices["4s"])
mulliken_s = mol_s.atom_charge(0) - atom_population(
    np.diag(D_s @ S_s), fam_s, 0)
print(f"Mulliken, def2-SVP: Ca charge = {mulliken_s:.4f} e")
print(f"natural, set 4s, def2-SVP: Ca charge = "
      f"{calcium_charge(mol_s, r_s, fam_s):.4f} e")
print("checks complete")
```

It prints:

```
model: overlap s = 0.40, mixing lambda = 0.20
model: phi = 0.16812 rad, theta = 0.09594 rad
model: pre-occupancies w_a = 1.94400, w_b = 0.60000 electrons
model: n_b, b Rydberg = 0.05600 electrons
model: n_b, b minimal = 0.13625 electrons
model: n_b, equal weights = 0.26679 electrons
CaCl2: Ca-Cl distance = 2.50 angstrom, RHF/def2-TZVP
CaCl2: basis functions = 110, electrons = 54
CaCl2: total energy = -1595.974150 hartree
set 4s: Ca charge = 1.8515 e
set 4s: Ca 4s, 4p, 3d = 0.0587, 0.0167, 0.0712 electrons
set 4s: total outside minimal span = 0.1344 electrons
set 4s4p: Ca charge = 1.7337 e
set 4s4p: Ca 4s, 4p, 3d = 0.0588, 0.1339, 0.0724 electrons
set 4s4p: total outside minimal span = 0.1178 electrons
set 4s3d: Ca charge = 1.7178 e
set 4s3d: Ca 4s, 4p, 3d = 0.0647, 0.0181, 0.1812 electrons
set 4s3d: total outside minimal span = 0.1160 electrons
set 4s4p3d: Ca charge = 1.6022 e
set 4s4p3d: Ca 4s, 4p, 3d = 0.0648, 0.1340, 0.1814 electrons
set 4s4p3d: total outside minimal span = 0.0995 electrons
spread of Ca charge over the four sets = 0.2493 e
sum of all pre-orbital occupancies = 59.8597 electrons
m-averaged pre-occupancy per orbital, Ca 4s, 4p, 3d = 0.6093, 0.5332, 0.4510 electrons
m-averaged pre-occupancy per orbital, Cl 3s, 3p = 1.9984, 1.9777 electrons
set 4s4p, 4p weight sent to zero: Ca charge = 1.8479 e
4p shift from priority over Rydberg set = -0.0036 e
4p shift from its weight = -0.1142 e
set 4s, equal minimal weights: Ca charge = 1.7167 e
set 4s4p, equal minimal weights: Ca charge = 1.2064 e
set 4s with Cl 3d promoted: Ca charge = 1.8698 e
charge change in one minimal set, weight floor 1e-8 to 1e-5 = 3.4e-07 e
charge change on tilting, m-averaged = 2.8e-14 e
charge change on tilting, not averaged = 9.0e-02 e
Mulliken, def2-TZVP: Ca charge = 1.3513 e
Mulliken, def2-TZVP: smallest, largest orbital population = -0.0086, 2.0118 electrons
Mulliken, def2-SVP: Ca charge = 1.0915 e
natural, set 4s, def2-SVP: Ca charge = 1.7574 e
checks complete
```
